# Six-valley tunnel coupling of a singly ionized silicon donor pair: a numerical check

```python
"""Tunnel coupling of one electron shared by two donors in silicon.

Result under test, for a separation R that is an fcc lattice vector:
    t = (E_odd - E_even)/2 = (1/3) sum_i tau_i cos(k0 R_i),  i = x, y, z
    tau_i = (J s_i - K_i)/(1 - S^2),  S = (1/3) sum_i s_i cos(k0 R_i)
s_i: overlap of the envelopes F_i on the two donors; J: energy of the orbital
on one donor in the potential of the other; K_i: two-centre potential integral
of valley pair i; k0: distance of the conduction minima from zone centre.
Each donor has a Coulomb potential -e^2/(kappa r) and a central-cell potential
-U0 exp(-r^2/rc^2) that couples all six valleys equally.
Envelopes are sums of ellipsoidal Gaussians. Energies in meV, lengths in nm.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize

KIN = const.hbar**2 / (2 * const.m_e) / const.e * 1e21      # hbar^2/2m, meV nm^2
COUL = const.e / (4 * np.pi * const.epsilon_0) * 1e12       # e^2, meV nm
KAPPA, M_T, M_L = 11.4, 0.19, 0.92
LATTICE, K_FRACTION = 0.543, 0.85
K0 = K_FRACTION * 2 * np.pi / LATTICE
BINDING, CORE_RANGE = 45.0, 0.25
ALPHAS = np.geomspace(0.01, 40.0, 12)
ORIGIN = np.zeros(3)
STEP = 0.2
S_NODES = np.exp(np.arange(-14.0, 7.0, STEP))


def shells(alphas, ratios, axis, centre):
    """Gaussians with exponent alpha across and alpha*ratio along the axis."""
    exps = []
    for ratio in ratios:
        for alpha in alphas:
            e = [alpha] * 3
            e[axis] = alpha * ratio
            exps.append(e)
    exps = np.array(exps)
    return exps, np.tile(centre, (len(exps), 1))


def product(f, g):
    """Gaussian product data for all pairs of normalized functions."""
    e1, c1 = f[0][:, None, :], f[1][:, None, :]
    e2, c2 = g[0][None, :, :], g[1][None, :, :]
    p = e1 + e2
    red = e1 * e2 / p
    d = c1 - c2
    norm = np.prod((4 * e1 * e2 / np.pi**2) ** 0.25, axis=2)
    pref = norm * np.exp(-np.sum(red * d**2, axis=2))
    return p, (e1 * c1 + e2 * c2) / p, pref, red, d


def damped(pr, site, q):
    """Matrix of exp(-q |r-site|^2); q = 0 gives the overlap."""
    p, centre, pref = pr[:3]
    pq = p + q
    volume = np.sqrt(np.pi**3 / (pq[..., 0] * pq[..., 1] * pq[..., 2]))
    return pref * volume * np.exp(-np.sum(p * q / pq * (centre - site)**2, axis=2))


def coulomb(pr, site):
    """Matrix of -e^2/(kappa |r-site|) from the Gaussian transform of 1/r."""
    total = sum(s * damped(pr, site, s * s) for s in S_NODES)
    return -COUL / KAPPA * 2 / np.sqrt(np.pi) * STEP * total


def kinetic(pr, masses):
    red, d = pr[3:]
    return damped(pr, ORIGIN, 0.0) * np.sum(
        KIN / masses * (2 * red - 4 * red**2 * d**2), axis=2)


def valley_masses(axis, m_t, m_l):
    m = np.full(3, m_t)
    m[axis] = m_l
    return m


def orthonormalizer(overlap):
    val, vec = np.linalg.eigh(overlap)
    keep = val > 1e-6
    return vec[:, keep] / np.sqrt(val[keep])


def solve_donor(m_t, m_l, ratios, binding=None, core_range=CORE_RANGE):
    """A1 ground state; U0 is set to reach the binding, or is 0 if none given."""
    f = [shells(ALPHAS, ratios, i, ORIGIN) for i in range(3)]
    pr = product(f[2], f[2])
    kin = kinetic(pr, valley_masses(2, m_t, m_l))
    pot = coulomb(pr, ORIGIN)
    q = 1 / core_range**2
    core = 2 * sum(damped(product(f[2], f[j]), ORIGIN, q) for j in range(3))
    x = orthonormalizer(damped(pr, ORIGIN, 0.0))

    def ground(u0):
        val, vec = np.linalg.eigh(x.T @ (kin + pot - u0 * core) @ x)
        return val[0], x @ vec[:, 0]

    u0 = 0.0
    if binding is not None:
        u0 = brentq(lambda u: ground(u)[0] + binding, 0.0, 3000.0)
    energy, c = ground(u0)
    return dict(c=c, E=energy, U0=u0, q=q, ratios=ratios, m_t=m_t, m_l=m_l,
                T=c @ kin @ c, V=c @ pot @ c)


def pair(R, donor, k0=K0):
    """Two-orbital coupling from the derived valley sum."""
    c, u0, q = donor["c"], donor["U0"], donor["q"]
    fa = [shells(ALPHAS, donor["ratios"], i, ORIGIN) for i in range(3)]
    fb = [shells(ALPHAS, donor["ratios"], i, R) for i in range(3)]
    cos = np.cos(k0 * R)
    s, K, J_valley, kin = np.zeros((4, 3))
    J_core = 0.0
    for i in range(3):
        ab = product(fa[i], fb[i])
        s[i] = c @ damped(ab, ORIGIN, 0.0) @ c
        kin[i] = c @ kinetic(ab, valley_masses(i, donor["m_t"], donor["m_l"])) @ c
        K[i] = c @ coulomb(ab, R) @ c
        J_valley[i] = c @ coulomb(product(fa[i], fa[i]), R) @ c
        for j in range(3):
            K[i] -= 2 * u0 * (c @ damped(product(fa[i], fb[j]), R, q) @ c)
            J_core -= 2 / 3 * u0 * cos[i] * cos[j] * (
                c @ damped(product(fa[i], fa[j]), R, q) @ c)
    S = np.mean(cos * s)
    J = np.mean(J_valley) + J_core
    tau = (J * s - K) / (1 - S**2)
    return dict(t=np.mean(cos * tau), tau=tau, cos=cos, s=s, K=K, J=J, S=S, kin=kin)


def full_pair(R, donor, k0=K0):
    """Half splitting from diagonalizing the six-valley two-donor Hamiltonian."""
    c, u0, q, ratios = (donor[k] for k in ("c", "U0", "q", "ratios"))
    n = len(c)
    funcs, X, H0, trial_map = [], [], [], []
    for i in range(3):
        parts = [shells(ALPHAS, ratios, i, ORIGIN), shells(ALPHAS, ratios, i, R),
                 shells(ALPHAS[1:6], ratios, i, R / 2)]
        f = tuple(np.concatenate([part[k] for part in parts]) for k in (0, 1))
        pr = product(f, f)
        overlap = damped(pr, ORIGIN, 0.0)
        x = orthonormalizer(overlap)
        h = (kinetic(pr, valley_masses(i, donor["m_t"], donor["m_l"]))
             + coulomb(pr, ORIGIN) + coulomb(pr, R))
        funcs.append(f)
        X.append(x)
        H0.append(x.T @ h @ x)
        trial_map.append(x.T @ overlap)
    core = {}
    for i in range(3):
        for j in range(3):
            pr = product(funcs[i], funcs[j])
            core[i, j] = [X[i].T @ damped(pr, site, q) @ X[j] for site in (ORIGIN, R)]
    valleys = [(i, sign) for i in range(3) for sign in (1, -1)]
    rows, even = [], []
    for i, si in valleys:
        row = []
        for j, sj in valleys:
            phase = np.exp(1j * k0 * (sj * R[j] - si * R[i]))
            block = -u0 * (core[i, j][0] + phase * core[i, j][1])
            if (i, si) == (j, sj):
                block = block + H0[i]
            row.append(block)
        rows.append(row)
        vec = np.zeros(len(funcs[i][0]), complex)
        vec[:n] = c
        vec[n:2 * n] = c * np.exp(-1j * si * k0 * R[i])
        even.append(trial_map[i] @ vec)
    H = np.block(rows)
    val, vec = eigh((H + H.conj().T) / 2, subset_by_index=[0, 1])
    weight = np.abs(vec.conj().T @ np.concatenate(even))**2
    k_even = int(np.argmax(weight))
    return (val[1 - k_even] - val[k_even]) / 2


def site(n):
    """Lattice vector from integers in units of half the lattice constant."""
    assert sum(n) % 2 == 0
    return 0.5 * LATTICE * np.array(n, float)


# Bloch phase rule with an explicit periodic factor, in one dimension
width = 2.5
grid = np.linspace(-25, 30, 110001)


def bloch_orbital(x):
    periodic = (1 + 0.5 * np.exp(-2j * np.pi * x / LATTICE)) / np.sqrt(1.25)
    envelope = np.exp(-x**2 / (2 * width**2)) / (np.pi**0.25 * np.sqrt(width))
    return np.sqrt(2) * envelope * (periodic * np.exp(1j * K0 * x)).real


def phase_rule_error(shift):
    direct = np.sum(bloch_orbital(grid) * bloch_orbital(grid - shift)) * (grid[1] - grid[0])
    return abs(direct - np.cos(K0 * shift) * np.exp(-shift**2 / (4 * width**2)))


err_lattice = max(phase_rule_error(m * LATTICE) for m in (3, 4, 6))
err_between = phase_rule_error(4.5 * LATTICE)
assert err_lattice < 1e-4 and err_between > 0.05

# Isotropic single-valley limit against the closed hydrogenic two-centre result
m_iso = 0.3
iso = solve_donor(m_iso, m_iso, (1.0,))
a_iso = 2 * KIN * KAPPA / (m_iso * COUL)
rho = 4.5
unit = COUL / (KAPPA * a_iso)
S_h = np.exp(-rho) * (1 + rho + rho**2 / 3)
J_h = -unit * (1 / rho - np.exp(-2 * rho) * (1 + 1 / rho))
K_h = -unit * np.exp(-rho) * (1 + rho)
t_h = (J_h * S_h - K_h) / (1 - S_h**2)
t_iso = pair(np.array([rho * a_iso, 0, 0]), iso, k0=0.0)["t"]
assert abs(iso["E"] + unit / 2) < 0.003 * unit
assert abs(t_iso / t_h - 1) < 0.02        # Gaussian expansion of the tail

# Anisotropic donor without central cell: variational bound and virial theorem
RATIOS = (1.5, 3.0, 6.0)
plain = solve_donor(M_T, M_L, RATIOS)


def ellipsoid_energy(par):
    a = np.exp(par[0])
    b = a / (1 + np.exp(par[1]))
    return (KIN / 3 * (2 / (M_T * a**2) + 1 / (M_L * b**2))
            - COUL / KAPPA * np.arccos(b / a) / np.sqrt(a**2 - b**2))


bound = minimize(ellipsoid_energy, [0.9, -0.3], method="Nelder-Mead").fun
assert bound * 1.08 < plain["E"] < bound
assert abs(2 * plain["T"] / plain["V"] + 1) < 0.01

# The donor of the example and its nominal pair
donor = solve_donor(M_T, M_L, RATIOS, BINDING)
nominal = (36, 0, 0)
R_nom = site(nominal)
ref = pair(R_nom, donor)
K_from_overlap = donor["E"] * ref["s"] - ref["kin"]
identity_error = np.max(np.abs(K_from_overlap / ref["K"] - 1)[1:])
assert identity_error < 0.10              # finite Gaussian basis in the tail

print(f"masses m_t, m_l = {M_T}, {M_L} m; kappa = {KAPPA}")
print(f"lattice constant = {LATTICE} nm; k0 = {K0:.3f} 1/nm")
print(f"phase rule error: lattice {err_lattice:.1e}, between {err_between:.3f}")
print(f"hydrogenic test: t = {t_iso:.4f}, closed form {t_h:.4f} meV")
print(f"no central cell: E = {plain['E']:.2f} meV, 1s bound {bound:.2f} meV")
print(f"donor: E_A = {donor['E']:.2f} meV, U0 = {donor['U0']:.1f} meV, rc = {CORE_RANGE} nm")
print(f"A1 lowering by central cell = {plain['E'] - donor['E']:.2f} meV")
print(f"nominal R = 18a[100] = {R_nom[0]:.3f} nm; J = {ref['J']:.3f} meV; S = {ref['S']:.5f}")
for i, name in enumerate("xyz"):
    print(f" {name}: cos={ref['cos'][i]:.3f} s={ref['s'][i]:.5f} "
          f"K={ref['K'][i]:.4f} tau={ref['tau'][i]:.4f} meV")
print(f"nominal t = {ref['t']:.4f} meV; splitting 2|t| = {2 * abs(ref['t']):.4f} meV")
print(f"largest error of K from overlap identity (y,z) = {100 * identity_error:.2f} %")

tables = {"[100]": [(n, 0, 0) for n in (28, 32, 36, 40, 44)],
          "[110]": [(n, n, 0) for n in (24, 25, 26, 27, 28)],
          "[111]": [(n, n, n) for n in (16, 18, 20, 22, 24)]}
print("R in units of a/2; length in nm; t and mean tau in meV")
for name, vectors in tables.items():
    for n in vectors:
        out = pair(site(n), donor)
        print(f" {name} {n}: {np.linalg.norm(site(n)):.2f} nm, "
              f"t={out['t']:.4f}, mean tau={np.mean(out['tau']):.4f}")
print("second donor misplaced from (36,0,0):")
for n in ((37, 1, 0), (35, 1, 0), (36, 1, 1), (38, 0, 0), (36, 2, 0), (36, 2, 2)):
    print(f" {n}: t = {pair(site(n), donor)['t']:.4f} meV")

print("valley sum against full six-valley diagonalization (meV):")
for n in (nominal, (36, 1, 1), (37, 1, 0), (27, 27, 0), (20, 20, 20)):
    out = pair(site(n), donor)
    t_full = full_pair(site(n), donor)
    # frozen orbitals are a first-order treatment: error measured on mean tau
    deviation = abs(t_full - out["t"]) / np.mean(out["tau"])
    print(f" {n}: t = {out['t']:.4f}, full {t_full:.4f}, diff/mean tau {deviation:.3f}")
    assert deviation < 0.30

# Sizes of neglected or uncertain effects. The overlap at q_min is hypothetical:
# in unstrained silicon its Bloch factor vanishes by glide symmetry.
q_min = 2 * (2 * np.pi / LATTICE - K0)
fa, fb = (shells(ALPHAS, RATIOS, 2, centre) for centre in (ORIGIN, R_nom))
ab = product(fa, fb)
mixed = donor["c"] @ (damped(ab, ORIGIN, 0.0) * np.exp(-q_min**2 / (4 * ab[0][..., 2]))) @ donor["c"]
print(f"hypothetical intervalley/intravalley overlap, Bloch factor 1 (vanishes in Si by symmetry): {abs(mixed / ref['s'][2]):.1e}")
diag = site((20, 20, 20))
t_k = pair(diag, donor, k0=0.84 * 2 * np.pi / LATTICE)["t"]
print(f"(20,20,20) with k0 = 0.84(2pi/a): t = {t_k:.4f} meV")
narrow = solve_donor(M_T, M_L, RATIOS, BINDING, core_range=0.20)
print(f"nominal t with rc = 0.20 nm: {pair(R_nom, narrow)['t']:.4f} meV")
print(f"nominal t without central cell: {pair(R_nom, plain)['t']:.4f} meV")
print(f"kT at 4 K = {const.k * 4 / const.e * 1e3:.4f} meV")
field = 2 * abs(ref["t"]) / R_nom[0] * 10
print(f"field with detuning eFR = 2|t|: {field:.3f} kV/cm")
print("PASS")
```

Running it gives:

```
masses m_t, m_l = 0.19, 0.92 m; kappa = 11.4
lattice constant = 0.543 nm; k0 = 9.836 1/nm
phase rule error: lattice 1.2e-09, between 0.143
hydrogenic test: t = 1.9764, closed form 1.9762 meV
no central cell: E = -31.23 meV, 1s bound -31.19 meV
donor: E_A = -45.00 meV, U0 = 379.0 meV, rc = 0.25 nm
A1 lowering by central cell = 13.77 meV
nominal R = 18a[100] = 9.774 nm; J = -12.943 meV; S = 0.05072
 x: cos=-0.309 s=0.00168 K=-0.0407 tau=0.0191 meV
 y: cos=1.000 s=0.07634 K=-2.5813 tau=1.5974 meV
 z: cos=1.000 s=0.07634 K=-2.5813 tau=1.5974 meV
nominal t = 1.0629 meV; splitting 2|t| = 2.1259 meV
largest error of K from overlap identity (y,z) = 0.21 %
R in units of a/2; length in nm; t and mean tau in meV
 [100] (28, 0, 0): 7.60 nm, t=2.6706, mean tau=2.6798
 [100] (32, 0, 0): 8.69 nm, t=1.6651, mean tau=1.6975
 [100] (36, 0, 0): 9.77 nm, t=1.0629, mean tau=1.0713
 [100] (40, 0, 0): 10.86 nm, t=0.6731, mean tau=0.6731
 [100] (44, 0, 0): 11.95 nm, t=0.4201, mean tau=0.4211
 [110] (24, 24, 0): 9.22 nm, t=0.7163, mean tau=0.8131
 [110] (25, 25, 0): 9.60 nm, t=0.4965, mean tau=0.6802
 [110] (26, 26, 0): 9.98 nm, t=0.5657, mean tau=0.5697
 [110] (27, 27, 0): 10.37 nm, t=0.3515, mean tau=0.4769
 [110] (28, 28, 0): 10.75 nm, t=0.3904, mean tau=0.3996
 [111] (16, 16, 16): 7.52 nm, t=0.3473, mean tau=1.1239
 [111] (18, 18, 18): 8.46 nm, t=-0.3782, mean tau=0.6434
 [111] (20, 20, 20): 9.41 nm, t=-0.3643, mean tau=0.3643
 [111] (22, 22, 22): 10.35 nm, t=-0.1201, mean tau=0.2043
 [111] (24, 24, 24): 11.29 nm, t=0.0351, mean tau=0.1137
second donor misplaced from (36,0,0):
 (37, 1, 0): t = 0.0528 meV
 (35, 1, 0): t = 0.0732 meV
 (36, 1, 1): t = -0.9428 meV
 (38, 0, 0): t = 0.8481 meV
 (36, 2, 0): t = 0.8314 meV
 (36, 2, 2): t = 0.6033 meV
valley sum against full six-valley diagonalization (meV):
 (36, 0, 0): t = 1.0629, full 1.1306, diff/mean tau 0.063
 (36, 1, 1): t = -0.9428, full -1.0003, diff/mean tau 0.054
 (37, 1, 0): t = 0.0528, full 0.0544, diff/mean tau 0.002
 (27, 27, 0): t = 0.3515, full 0.3699, diff/mean tau 0.039
 (20, 20, 20): t = -0.3643, full -0.4097, diff/mean tau 0.125
hypothetical intervalley/intravalley overlap, Bloch factor 1 (vanishes in Si by symmetry): 1.6e-02
(20,20,20) with k0 = 0.84(2pi/a): t = -0.2947 meV
nominal t with rc = 0.20 nm: 1.0601 meV
nominal t without central cell: 1.9163 meV
kT at 4 K = 0.3447 meV
field with detuning eFR = 2|t|: 2.175 kV/cm
PASS
```
